# Strain Relaxation by Inclined Edge Threading Dislocations in c-Plane Nitride Films

To predict the stress in a compressed nitride film from its thread density and inclination, one must decide which strain to subtract from the misfit. Wafer curvature responds to stress integrated through the thickness and calls for the average relaxation. The state of the growing surface calls for the surface relaxation, which is twice as large for uniformly inclined threads. The two values follow from counting the lattice planes that the threads terminate.

## Geometry and conventions

A film of thickness $h$ occupies $0<z<h$ on a thick substrate, with its c-axis along $\hat{\mathbf z}$. Before the threads incline, its elastic in-plane strain is $-\varepsilon_m$ in every direction, with $\varepsilon_m>0$ for compression. There are no other dislocations at the interface, and the substrate is taken as rigid against stretching and bending.

The threads are edge dislocations whose Burgers vectors $\mathbf b=b\hat{\mathbf b}$ lie in the basal plane. Their density $\rho$ is the number per unit area of basal plane, not the line length per unit volume. The Burgers vector is the closure of the elastic displacement around a right-handed circuit about the upward line.

Threads are vertical in the substrate and inclined by $\alpha$ from $\hat{\mathbf z}$ in the film. A thread that starts at $\mathbf r_0$ on the interface is at

$$
\mathbf r(z)=\mathbf r_0+z\tan\alpha\,\hat{\mathbf e},\qquad
\hat{\mathbf e}=\hat{\mathbf z}\times\hat{\mathbf b}. \tag{1}
$$

The lean is perpendicular to $\mathbf b$, and threads with opposite $\mathbf b$ lean in opposite directions. With the stated circuit convention, the extra half-plane of a vertical thread lies on the side toward which $\hat{\mathbf e}$ points. Moving the line that way shortens the half-plane and removes material, which relieves compression. In a film under tension the relieving lean is $-\hat{\mathbf e}$.

The three Burgers axes of the basal plane, $60^\circ$ apart, are equally populated, with both signs of $\mathbf b$ equally common on each. The density does not change with height.

## Counting the terminated planes

Choose any in-plane unit vector $\hat{\mathbf t}$ and draw a vertical rectangle of width $W$ along $\hat{\mathbf t}$, from the interface to height $z$. Its normal is $\hat{\mathbf m}=\hat{\mathbf z}\times\hat{\mathbf t}$. A right-handed circuit about $\hat{\mathbf m}$ goes up one side, along $+\hat{\mathbf t}$ at the top, down the other side and back along $-\hat{\mathbf t}$ at the bottom.

In a laterally uniform array the average contributions of the two vertical sides cancel. The component of the closure along $\hat{\mathbf t}$ is then $W$ times the difference between the mean elastic strains at top and bottom. The bottom strain is held at $-\varepsilon_m$ by the substrate. The increase at height $z$, called the relief $R_t(z)$, is therefore the summed closure divided by $W$. A positive $R_t$ reduces compression.

A thread meets the plane of the rectangle below height $z$ if it starts on the proper side of that plane, within a distance $z\tan\alpha\,|\hat{\mathbf e}\cdot\hat{\mathbf m}|$. For threads that also meet it within the width $W$, the starting points fill a parallelogram of area $Wz\tan\alpha\,|\hat{\mathbf e}\cdot\hat{\mathbf m}|$. A crossing along $+\hat{\mathbf m}$ contributes $+\mathbf b\cdot\hat{\mathbf t}$ and one along $-\hat{\mathbf m}$ contributes $-\mathbf b\cdot\hat{\mathbf t}$. This sign turns the absolute value into $\hat{\mathbf e}\cdot\hat{\mathbf m}$, and $W$ cancels:

$$
R_t(z)=\rho z\tan\alpha\,
\left\langle(\mathbf b\cdot\hat{\mathbf t})(\hat{\mathbf e}\cdot\hat{\mathbf m})\right\rangle. \tag{2}
$$

The brackets denote an average over the thread population. Since $\hat{\mathbf b}$ and $\hat{\mathbf t}$ are both perpendicular to $\hat{\mathbf z}$,

$$
\hat{\mathbf e}\cdot\hat{\mathbf m}
=(\hat{\mathbf z}\times\hat{\mathbf b})\cdot(\hat{\mathbf z}\times\hat{\mathbf t})
=\hat{\mathbf b}\cdot\hat{\mathbf t}, \tag{3}
$$

and (2) becomes

$$
R_t(z)=b\rho z\tan\alpha\,\langle(\hat{\mathbf b}\cdot\hat{\mathbf t})^2\rangle. \tag{4}
$$

Reversing $\mathbf b$ leaves (4) unchanged, because the lean reverses too. Let $\theta$ be the angle between $\hat{\mathbf t}$ and one Burgers axis. The average over three axes is

$$
\begin{aligned}
\langle(\hat{\mathbf b}\cdot\hat{\mathbf t})^2\rangle
&=\tfrac13\left[\cos^2\theta+\cos^2(\theta-60^\circ)+\cos^2(\theta-120^\circ)\right]\\
&=\tfrac12+\tfrac16\left[\cos2\theta+\cos(2\theta-120^\circ)+\cos(2\theta-240^\circ)\right]
=\tfrac12 .
\end{aligned}\tag{5}
$$

The last bracket vanishes because it adds three cosines spaced evenly around a circle. The relief is thus the same in every in-plane direction:

$$
R(z)=\tfrac12\,b\rho z\tan\alpha. \tag{6}
$$

Its thickness average is

$$
\varepsilon_{\rm avg}=\frac1h\int_0^hR(z)\,dz
=\frac{b\rho\tan\alpha}{2h}\,\frac{h^2}{2}
=\boxed{\tfrac14\,b\rho h\tan\alpha}. \tag{7}
$$

One factor of one half comes from sharing the Burgers vectors among directions in the plane. The other comes from the linear growth of the relief with height. The surface value is $R(h)=\tfrac12b\rho h\tan\alpha$.

## From strain to stress

Average the equilibrium equation $\partial_j\sigma_{ij}=0$ over a plane of constant $z$. The lateral derivatives average to zero in a uniform array, so $d\langle\sigma_{iz}\rangle/dz=0$. The free surface has $\sigma_{iz}=0$, hence $\langle\sigma_{iz}\rangle=0$ throughout the film.

For an equal biaxial strain $\varepsilon$ in a crystal with its c-axis along $z$, the condition on $\sigma_{zz}$ reads

$$
0=2C_{13}\varepsilon+C_{33}\varepsilon_{zz}
\quad\Rightarrow\quad
\varepsilon_{zz}=-\frac{2C_{13}}{C_{33}}\varepsilon. \tag{8}
$$

Inserting this in the in-plane stress gives

$$
\sigma=(C_{11}+C_{12})\varepsilon+C_{13}\varepsilon_{zz}=M\varepsilon,
\qquad M=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}}. \tag{9}
$$

With uniform linear elastic constants, the plane-averaged stress is

$$
\sigma(z)=M\left[-\varepsilon_m+R(z)\right]. \tag{10}
$$

Close to an individual line the stress differs strongly from this average.

## The same result from the dislocation field

The elastic field of one misfit segment gives the coefficient without counting planes. Take an isotropic half-space with shear modulus $\mu$ and Poisson ratio $\nu$, and let $Z\le0$ be the height measured from the free surface. A straight edge dislocation runs along $y$ at $x=0$, $Z=-d$, with Burgers vector along $x$. Define $r^2=x^2+(Z+d)^2$, $s^2=x^2+(Z-d)^2$ and $D=\mu b/[2\pi(1-\nu)]$. The stress function is

$$
\phi=-D\left[(Z+d)\ln\frac rs+\frac{2dZ(Z-d)}{s^2}\right], \tag{11}
$$

with $\sigma_{xx}=\partial_Z^2\phi$, $\sigma_{ZZ}=\partial_x^2\phi$ and $\sigma_{xZ}=-\partial_x\partial_Z\phi$. Each term is a harmonic function multiplied by a linear function of $Z$, so $\phi$ is biharmonic away from the line.

At $Z=0$ one has $r=s$, and both terms of $\phi$ vanish. The $Z$-derivative of the first term in the bracket is $d(d/r^2+d/r^2)=2d^2/r^2$, and that of the second is $-2d^2/r^2$. Thus $\phi=\partial_Z\phi=0$ for all $x$ on the surface, and both tractions vanish there.

The plane average needs the integral of $\phi$ over $x$. Two integrals suffice:

$$
\int_{-\infty}^{\infty}\ln\frac rs\,dx=\pi\left(|Z+d|-|Z-d|\right),\qquad
\int_{-\infty}^{\infty}\frac{Z-d}{s^2}\,dx=-\pi. \tag{12}
$$

The first follows from $\partial_a\tfrac12\ln(x^2+a^2)=a/(x^2+a^2)$, whose integral over $x$ is $\pi$ times the sign of $a$. Above the dislocation, $-d<Z<0$, the difference of absolute values is $2Z$. Below it, the difference is $-2d$. Hence

$$
\int\phi\,dx=
\begin{cases}
-D[2\pi Z(Z+d)-2\pi dZ]=-2\pi DZ^2, & \text{above},\\
-D[-2\pi d(Z+d)-2\pi dZ]=2\pi Dd(2Z+d), & \text{below}.
\end{cases}\tag{13}
$$

Two derivatives with respect to $Z$ give $\int\sigma_{xx}dx=-4\pi D=-2\mu b/(1-\nu)$ above and zero below. The field in (11) has an extra half-plane above the line. The relieving segment has a missing one, so its sign is opposite:

$$
\int\sigma_{xx}\,dx=\frac{2\mu b}{1-\nu}\ \text{above},\qquad 0\ \text{below}. \tag{14}
$$

Plane strain gives $\sigma_{yy}=\nu(\sigma_{xx}+\sigma_{ZZ})$. The integral of $\sigma_{ZZ}=\partial_x^2\phi$ vanishes because $\partial_x\phi$ vanishes far away. Averaging over the Burgers axes replaces the stress by the mean of its $xx$ and $yy$ components:

$$
\frac{1+\nu}{2}\,\frac{2\mu b}{1-\nu}=\tfrac12M_{\rm iso}b,
\qquad M_{\rm iso}=\frac{2\mu(1+\nu)}{1-\nu}. \tag{15}
$$

Between heights $z'$ and $z'+dz'$ the threads supply a projected misfit length $\rho\tan\alpha\,dz'$ per unit area. This length acts at heights above $z'$. The vertical parts of the threads cancel in the plane average, since both signs of $\mathbf b$ are equally common. The stress relief at $z$ is therefore $\tfrac12M_{\rm iso}b\rho\tan\alpha\int_0^zdz'$, in agreement with (6). Numerical integration of the field over $x$, for segments spread through the film with $\nu=0.25$, gave an average coefficient of 0.250000.

## When the coefficient changes

**Other lean directions.** Rotate every lean by an angle $\psi$ about $\hat{\mathbf z}$, so that $\hat{\mathbf e}=\cos\psi\,(\hat{\mathbf z}\times\hat{\mathbf b})-\sin\psi\,\hat{\mathbf b}$. Then

$$
\hat{\mathbf e}\cdot\hat{\mathbf m}=\cos\psi\,(\hat{\mathbf b}\cdot\hat{\mathbf t})-\sin\psi\,(\hat{\mathbf b}\cdot\hat{\mathbf m}). \tag{16}
$$

The second term drops out of (2), because $\langle(\hat{\mathbf b}\cdot\hat{\mathbf t})(\hat{\mathbf b}\cdot\hat{\mathbf m})\rangle$ is a sum of three sines spaced evenly around a circle. The relief is multiplied by $\cos\psi$. It vanishes at $\psi=90^\circ$, where the thread leans along its own Burgers vector. If the sense of the lean is unrelated to the sign of $\mathbf b$, positive and negative terms in (2) cancel on average.

**One Burgers axis.** Equation (4) then gives $b\rho z\tan\alpha$ along that axis and zero across it. The relief is uniaxial, and a single biaxial coefficient no longer describes it.

These cases were tested by placing 400,000 random threads in a unit square, with $h\tan\alpha=0.05$ and a rectangle of width 0.6, and adding their closures. In units of $b\rho h\tan\alpha$, the averages for three directions $\hat{\mathbf t}$ were 0.2497, 0.2457 and 0.2503. Turning all leans by $60^\circ$ gave 0.1277, against the expected 0.125. One Burgers axis gave 0.5026 along it and zero across it. Random lean signs gave $-0.0091$. The counting noise of this last value is about 0.0035, so it lies some 2.6 standard errors from the expected zero, a rather large fluctuation but inside the 4.5 standard errors allowed by the test.

**Leaning in the lower part only.** Suppose the threads lean up to height $h_1$ and run vertically above it. The relief grows as in (6) up to $h_1$ and then stays constant, so

$$
\varepsilon_{\rm avg}=\frac{b\rho\tan\alpha}{2h}\left[\frac{h_1^2}{2}+h_1(h-h_1)\right]
=\tfrac12b\rho h_1\tan\alpha\left(1-\frac{h_1}{2h}\right). \tag{17}
$$

At $h_1=h$ this is (7). For $h\gg h_1$ the average approaches the surface value $\tfrac12b\rho h_1\tan\alpha$: the factor of one quarter becomes one half, and $h_1$ takes the place of $h$.

**Thick films.** The surface compression in (10) falls to zero when $R(h)=\varepsilon_m$, at

$$
h_{\rm lim}=\frac{2\varepsilon_m}{b\rho\tan\alpha}. \tag{18}
$$

Beyond this thickness, continued leaning at the same angle would put the surface in tension, and the plane-averaged stress there would oppose further leaning. Equation (7) would still count the planes correctly for threads inclined at one angle from the interface to the surface, but misfit stress no longer supplies a reason for that geometry. At $h_{\rm lim}$ the average relief is half the misfit.

## A worked film

Take $b=0.32$ nm, $\rho=10^{10}$ cm$^{-2}=10^{-4}$ nm$^{-2}$, $h=500$ nm, $\alpha=18^\circ$ and $\varepsilon_m=0.80\%$. With $\tan\alpha=0.3249$, each thread has a projected length $h\tan\alpha=162.5$ nm. Then

$$
\varepsilon_{\rm avg}=\tfrac14(0.32\ {\rm nm})(10^{-4}\ {\rm nm^{-2}})(162.5\ {\rm nm})
=1.30\times10^{-3}=0.13\%. \tag{19}
$$

The surface relief is 0.26%. The threads remove 16% of the misfit on average, leaving a mean compression of 0.67% and a surface compression of 0.54%.

Rough stiffnesses $C_{11},C_{12},C_{13},C_{33}=400,140,100,390$ GPa give $M=540-2(100)^2/390\approx489$ GPa. The initial compressive stress is 3.9 GPa, the mean relief 0.64 GPa and the mean remaining compression 3.3 GPa. At constant thread density, (18) gives $h_{\rm lim}\approx1.5$ µm, so the film is well inside the range where the surface stays compressed. Loss of threads through reactions would raise this limit.

## Effects outside the model

**Thread reactions.** Threads that lean in different directions can meet. Here the projected length exceeds the length $\rho^{-1/2}=100$ nm that characterizes the thread spacing, but some threads would meet over shorter runs too. Assume that attractive pairs react within a capture radius $r_c=5$ nm. Per unit horizontal run, threads with opposite $\mathbf b$ approach at relative speed 2. They form a fraction $1/6$ of pairs, and two threads are lost. Threads with Burgers vectors $120^\circ$ apart approach at $\sqrt3$. They form a fraction $1/3$, and fuse into one thread whose Burgers vector again has length $b$. Counting each pair once, with capture width $2r_c$,

$$
\begin{aligned}
\frac{d\rho}{dz}&=-\tfrac12\rho^2(2r_c)\tan\alpha
\left[\tfrac16\cdot2\cdot2+\tfrac13\cdot\sqrt3\cdot1\right]\\
&=-\left(\tfrac23+\tfrac{\sqrt3}{3}\right)r_c\tan\alpha\,\rho^2. 
\end{aligned}\tag{20}
$$

At the initial density this predicts a loss of 10.1% across the film. Following explicit moving threads, without removing those that had met, gave $10.0\pm0.3\%$. Integrating (20) leaves 91% of the threads at the surface and lowers the average relief by 3.2% of its value. The effect on the average relief is smaller for two reasons: the lower parts of the film have lost fewer threads, and segments formed before the losses still count. The estimate assumes that fused threads take the relieving lean, and it depends directly on the assumed $r_c$. It also omits the climb that closes the capture gap at each reaction, which returns about 0.1% of the relief.

**Lean spread and substrate compliance.** A Gaussian azimuth spread of $10^\circ$ rms lowers the relief by 1.5%, the average of $1-\cos\psi$. A substrate of thickness $h_s$ and equal modulus also yields slightly. The relief adds a tensile force $F=Mh\varepsilon_{\rm avg}$ per unit width to the film. The reaction compresses the substrate by a strain $F/(Mh_s)$, and bending adds a further compression $3F/(Mh_s)$ at its top face. The film follows that face, so the fractional loss of relief is about $4h/h_s$. For $h_s=430$ µm the full two-layer balance gives 0.46%. The same factor acts on the larger misfit force, in the opposite sense, and relieves about 0.0037% strain. The net effect lowers the mean compression by 0.46% of its value, about 0.003% strain, which equals 2.4% of the relief from the threads.

**Cooling.** A 1000 K temperature drop with an expansion mismatch of $2\times10^{-6}$ K$^{-1}$ produces 0.20% strain, or 0.98 GPa. With this assumed mismatch, the thermal strain exceeds the mean relief from the threads. On a substrate whose expansion is closer to that of the film, such as bulk AlN under Al-rich AlGaN, it can be smaller than the relief. It adds compression if the substrate contracts more than the film and reduces it if the substrate contracts less. It alters the room-temperature stress, not the relaxation produced during growth.

The parameters are rough values for compressed AlGaN layers on relaxed AlN buffers with many threads; on relaxed GaN, AlGaN would be under tension. A misfit of 0.80% on AlN implies about one third Ga, for which $b\approx0.314$ nm and $M$ is near 470 GPa, so the inputs are rough by 2 to 3%, as much as the corrections above. A density of $10^{10}$ cm$^{-2}$ is high for good device material; at $10^8$ cm$^{-2}$, with the other inputs fixed, (7) gives a hundredth of the relief, about 0.0013%. Real threads do not all lean by one angle from the interface upward, and (17) shows how a change of profile alters the average. For this film and the assumed $r_c=5$ nm, reactions are the largest of the corrections to the relief estimated here, at about 3%. The yielding of the substrate to the whole film force shifts the mean strain by nearly as much, 2.4% of the relief, in the opposite sense. With $r_c=2$ nm they would lower it by only 1.3%, less than the azimuth spread does. Interface misfit dislocations and surface roughening can relax the film further and are not included. For a stress estimate at room temperature, the thermal term must be added before the result is compared with a measurement.

## Numbers as computed

```
TESTS (relief divided by b rho h tan alpha, dimensionless)
counted threads, direction 0 deg: 0.2497
counted threads, direction 23 deg: 0.2457
counted threads, direction 71 deg: 0.2503
all leans turned by 60 deg: 0.1277
lean sign uncorrelated with b: -0.0091
one Burgers axis, along b: 0.5026
one Burgers axis, across b: 0.0000
elastic half-space coefficient: 0.250000
Burgers closure / b: 1.00000000
segment stress above / (M b per length): 0.500000
segment stress below / (M b per length): 0.000000
EXAMPLE (rough inputs)
Burgers length: 0.32 nm
edge-thread density: 1.0e+10 cm^-2
film thickness: 500 nm
inclination: 18 deg; tan alpha: 0.3249
compressive misfit: 0.80 percent
projected thread length: 162.5 nm
mean thread spacing rho^(-1/2): 100.0 nm
surface relief: 0.2599 percent
thickness-averaged relief: 0.1300 percent
share of misfit relieved on average: 16.2 percent
mean residual compression: 0.6700 percent
surface residual compression: 0.5401 percent
C11, C12, C13, C33: 400, 140, 100, 390 GPa
biaxial modulus: 488.7 GPa
initial compressive stress: 3.910 GPa
mean stress relief: 0.635 GPa
mean residual compressive stress: 3.275 GPa
thickness at zero surface strain: 1539 nm
NEGLECTED EFFECTS
assumed capture radius: 5.0 nm
first-order thread loss, formula: 10.11 percent
first-order thread loss, counted: 10.00 percent
standard error of counted loss: 0.33 percent
top density / initial density with reactions: 0.9082
average relief lost to reactions: 3.21 percent
lean azimuth spread (rms): 10 deg
relief lost to azimuth spread: 1.51 percent
substrate thickness: 430 um
relief lost to substrate strain and bending: 0.46 percent
cooling: 1000 K; expansion gap: 2.0e-06 K^-1
thermal mismatch strain: 0.20 percent
thermal mismatch stress: 0.977 GPa
```
